**Finite-size scaling of spanning thresholds in cubic percolation samples**

For large cubes of \(L^3\) cells, doubling \(L\) multiplies the standard deviation of the spanning threshold \(p\) by \(2^{-1/\nu}\), which is 0.455 for the correlation-length exponent \(\nu=0.88\). The program finds thresholds by labelling connected defective cells, without using \(\nu\), and compares the spreads at different sizes. It asserts that the ratio from 16 to 32 cells per side agrees with the law within three standard errors plus a finite-size allowance of one sixteenth of the predicted ratio; the output is \(0.471\pm0.018\). It also asserts that this ratio differs by more than three standard errors from the volume-averaging value 0.354 and the two-dimensional value 0.595. Further assertions cover the spanning routine on all 256 cubes of side 2, the interquartile range, the order-statistic noise at side 8, a two-dimensional control, the neighbour correlation of the clustered field and the conversion for repeated defect hits. For films with a fixed area of 32 by 32 cells, it asserts that doubling the thickness from 8 to 16 cells gives a ratio more than two standard errors above the cubic law; the output is \(0.643\pm0.037\). The pair from 8 to 16 cells gives \(0.497\pm0.014\), which shows a visible finite-size deviation. One form of short-range, isotropic clustering is simulated at 16 cells per side, where it widens the spread by a factor of \(1.30\pm0.05\), but its effect on the exponent is not tested.

## Numerical verification

```python
# Result under test: for large cubic percolation samples, doubling the side L
# multiplies the standard deviation of spanning thresholds by 2**(-1/nu).
# p: probability that a cell is defective; nu: correlation-length exponent.
# A sample spans when face-connected defects join its first and last layers.
# Simulated thresholds use no value of nu. Lengths are in cells unless labelled.
import itertools
import numpy as np
from scipy.ndimage import label
from scipy.special import ndtr

rng = np.random.default_rng(48271)
nu = 0.88
law = 2 ** (-1 / nu)
volume_average_law = 2 ** (-3 / 2)
square_law = 2 ** (-3 / 4)


def spans(defective):
    labels, count = label(defective)
    touches_first = np.zeros(count + 1, dtype=bool)
    touches_first[labels[0]] = True
    touches_first[0] = False
    return bool(touches_first[labels[-1]].any())


def threshold(field):
    """Return threshold p and number of defective cells at first spanning."""
    ordered = np.sort(field, axis=None)
    below, above = 0, ordered.size
    while above - below > 1:
        middle = (below + above) // 2
        if spans(field <= ordered[middle - 1]):
            above = middle
        else:
            below = middle
    return ordered[above - 1], above


def simulate(shape, samples):
    data = np.array([threshold(rng.random(shape)) for _ in range(samples)])
    return data[:, 0], data[:, 1]


def ratio_and_error(small, large):
    ratio = large.std(ddof=1) / small.std(ddof=1)
    error = ratio * np.sqrt(0.5 / len(small) + 0.5 / len(large))
    return ratio, error


def quartile_width(values):
    return np.subtract(*np.quantile(values, [0.75, 0.25]))


# Exhaustive check of the spanning routine on all 256 small cubes.
spanning_counts = np.zeros(9)
for bits in itertools.product([False, True], repeat=8):
    if spans(np.array(bits).reshape(2, 2, 2)):
        spanning_counts[sum(bits)] += 1
for p in (0.15, 0.4, 0.75):
    enumerated = sum(spanning_counts[k] * p**k * (1-p)**(8-k)
                     for k in range(9))
    assert abs(enumerated - (1 - (1 - p**2)**4)) < 1e-12

# Cubes: thresholds from the definition.
samples = {8: 1500, 16: 1200, 32: 500}
cube, filled = {}, {}
for side, number in samples.items():
    cube[side], filled[side] = simulate((side,) * 3, number)
ratio_small, error_small = ratio_and_error(cube[8], cube[16])
ratio, error = ratio_and_error(cube[16], cube[32])
# Three sampling errors plus a relative finite-size correction of order 1/L.
assert abs(ratio - law) < 3 * error + law / 16
assert abs(ratio - volume_average_law) > 3 * error
assert abs(ratio - square_law) > 3 * error

# The interquartile range must follow the same law; its sampling error is
# estimated by resampling the simulated thresholds.
iqr_ratio = quartile_width(cube[32]) / quartile_width(cube[16])
resampled = []
for _ in range(300):
    small = rng.choice(cube[16], len(cube[16]))
    large = rng.choice(cube[32], len(cube[32]))
    resampled.append(quartile_width(large) / quartile_width(small))
iqr_error = np.std(resampled)
assert abs(iqr_ratio - law) < 3 * iqr_error + law / 16

# Separate order-statistic noise from the spread in the filled-cell count.
noise_variance = {}
for side in cube:
    cells = side**3
    k = filled[side]
    noise_variance[side] = np.mean(k * (cells + 1 - k)
                                   / ((cells + 1)**2 * (cells + 2)))
count_part = np.var(filled[8] / (8**3 + 1), ddof=1)
direct_noise = np.var(cube[8], ddof=1) - count_part
noise_error = np.sqrt((4 * count_part * noise_variance[8]
                       + 2 * noise_variance[8]**2) / samples[8])
assert abs(direct_noise - noise_variance[8]) < 4 * noise_error
fraction = {side: filled[side] / side**3 for side in cube}
fraction_ratio, fraction_error = ratio_and_error(fraction[16], fraction[32])

# A two-dimensional control should follow a different exponent.
square16, _ = simulate((16, 16), 800)
square32, _ = simulate((32, 32), 800)
square_ratio, square_error = ratio_and_error(square16, square32)
assert abs(square_ratio - square_law) < 3 * square_error + square_law / 16
assert abs(square_ratio - law) > 3 * square_error

# Wide films: double thickness while keeping the area fixed.
film8, _ = simulate((8, 32, 32), 300)
film16, _ = simulate((16, 32, 32), 300)
film_ratio, film_error = ratio_and_error(film8, film16)
assert film8.mean() < cube[8].mean()
assert film8.std(ddof=1) < cube[8].std(ddof=1)
assert film_ratio > law + 2 * film_error

# Short-range clustering: mix each Gaussian site value with six neighbours.
weight = 0.3
norm = np.sqrt(1 + 6 * weight**2)
neighbour_correlation = 2 * weight / norm**2
clustered = []
measured_correlation = []
for _ in range(400):
    white = rng.standard_normal((18, 18, 18))
    mixed = white.copy()
    for axis in range(3):
        mixed += weight * (np.roll(white, 1, axis) + np.roll(white, -1, axis))
    mixed = mixed[1:-1, 1:-1, 1:-1] / norm
    measured_correlation.append(np.mean(mixed[1:] * mixed[:-1]))
    clustered.append(threshold(ndtr(mixed))[0])
clustered = np.array(clustered)
assert abs(np.mean(measured_correlation) - neighbour_correlation) < 0.01
cluster_ratio, cluster_error = ratio_and_error(cube[16], clustered)

# Repeated hits: test the conversion from generated defects to filled cells.
cells = 200000
hits_per_cell = 0.37
hits = rng.integers(cells, size=int(hits_per_cell * cells))
occupied_fraction = len(np.unique(hits)) / cells
assert abs(occupied_fraction - (1 - np.exp(-hits_per_cell))) < 0.005

cell_nm = 0.9
cell_volume_cm3 = (cell_nm * 1e-7)**3
generated = {L: -np.log1p(-cube[L]) / cell_volume_cm3 for L in (16, 32)}
generated_ratio, generated_error = ratio_and_error(generated[16], generated[32])

print(f"Correlation-length exponent nu: {nu:.2f} (dimensionless)")
print(f"Asymptotic spread ratio on doubling: {law:.4f} (dimensionless)")
print(f"Spread reduction on doubling: {100*(1-law):.1f} percent")
print(f"Side factor that halves the spread: {2**nu:.3f} (dimensionless)")
print(f"Ratio for nu=0.875: {2**(-1/0.875):.4f} (dimensionless)")
print(f"Ratio for nu=0.885: {2**(-1/0.885):.4f} (dimensionless)")
print(f"Volume-averaging ratio: {volume_average_law:.4f} (dimensionless)")
print(f"Two-dimensional percolation ratio: {square_law:.4f} (dimensionless)")
for L in cube:
    print(f"Cube {L} cells, samples: {samples[L]} (count)")
    print(f"Cube {L} cells, mean threshold p: {cube[L].mean():.4f}")
    print(f"Cube {L} cells, spread of p: {cube[L].std(ddof=1):.5f}")
    print(f"Cube {L} cells, order noise: {noise_variance[L]**0.5:.5f}")
print(f"Cube ratio 8 to 16: {ratio_small:.3f} +/- {error_small:.3f}")
print(f"Cube ratio 16 to 32: {ratio:.3f} +/- {error:.3f}")
print(f"Deviation of 16-to-32 ratio from law: {100*(ratio/law-1):.1f} percent")
print(f"Interquartile ratio 16 to 32: {iqr_ratio:.3f} +/- {iqr_error:.3f}")
print(f"Filled-count ratio 16 to 32: {fraction_ratio:.3f} +/- {fraction_error:.3f}")
print(f"Square ratio 16 to 32: {square_ratio:.3f} +/- {square_error:.3f}")
print(f"Oxide model cell side: {cell_nm:.1f} nm")
for L in (16, 32):
    print(f"Oxide cube {L} cells, side: {L*cell_nm:.1f} nm")
    print(f"Cube {L}, filled-cell density: {cube[L].mean()/cell_volume_cm3:.3e} cm^-3")
    print(f"Cube {L}, expected generated density: {generated[L].mean():.3e} cm^-3")
    print(f"Cube {L}, expected generated-density spread: {generated[L].std(ddof=1):.3e} cm^-3")
print(f"Expected generated-density spread ratio: {generated_ratio:.3f} +/- {generated_error:.3f}")
print(f"Film 8x32x32, mean threshold p: {film8.mean():.4f}")
print(f"Film 8x32x32, spread of p: {film8.std(ddof=1):.5f}")
print(f"Film 16x32x32, mean threshold p: {film16.mean():.4f}")
print(f"Film 16x32x32, spread of p: {film16.std(ddof=1):.5f}")
print(f"Fixed-area film ratio: {film_ratio:.3f} +/- {film_error:.3f}")
print(f"Clustered field, neighbour correlation: {neighbour_correlation:.3f}")
print(f"Clustered cube 16, mean threshold p: {clustered.mean():.4f}")
print(f"Clustered/independent spread, cube 16: {cluster_ratio:.3f} +/- {cluster_error:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Correlation-length exponent nu: 0.88 (dimensionless)
Asymptotic spread ratio on doubling: 0.4549 (dimensionless)
Spread reduction on doubling: 54.5 percent
Side factor that halves the spread: 1.840 (dimensionless)
Ratio for nu=0.875: 0.4529 (dimensionless)
Ratio for nu=0.885: 0.4569 (dimensionless)
Volume-averaging ratio: 0.3536 (dimensionless)
Two-dimensional percolation ratio: 0.5946 (dimensionless)
Cube 8 cells, samples: 1500 (count)
Cube 8 cells, mean threshold p: 0.3371
Cube 8 cells, spread of p: 0.04955
Cube 8 cells, order noise: 0.02076
Cube 16 cells, samples: 1200 (count)
Cube 16 cells, mean threshold p: 0.3220
Cube 16 cells, spread of p: 0.02462
Cube 16 cells, order noise: 0.00729
Cube 32 cells, samples: 500 (count)
Cube 32 cells, mean threshold p: 0.3169
Cube 32 cells, spread of p: 0.01161
Cube 32 cells, order noise: 0.00257
Cube ratio 8 to 16: 0.497 +/- 0.014
Cube ratio 16 to 32: 0.471 +/- 0.018
Deviation of 16-to-32 ratio from law: 3.6 percent
Interquartile ratio 16 to 32: 0.465 +/- 0.031
Filled-count ratio 16 to 32: 0.488 +/- 0.018
Square ratio 16 to 32: 0.633 +/- 0.022
Oxide model cell side: 0.9 nm
Oxide cube 16 cells, side: 14.4 nm
Cube 16, filled-cell density: 4.417e+20 cm^-3
Cube 16, expected generated density: 5.340e+20 cm^-3
Cube 16, expected generated-density spread: 4.962e+19 cm^-3
Oxide cube 32 cells, side: 28.8 nm
Cube 32, filled-cell density: 4.347e+20 cm^-3
Cube 32, expected generated density: 5.230e+20 cm^-3
Cube 32, expected generated-density spread: 2.324e+19 cm^-3
Expected generated-density spread ratio: 0.468 +/- 0.018
Film 8x32x32, mean threshold p: 0.2362
Film 8x32x32, spread of p: 0.02780
Film 16x32x32, mean threshold p: 0.2915
Film 16x32x32, spread of p: 0.01786
Fixed-area film ratio: 0.643 +/- 0.037
Clustered field, neighbour correlation: 0.390
Clustered cube 16, mean threshold p: 0.2243
Clustered/independent spread, cube 16: 1.299 +/- 0.053
finished without a failed check
```
